\section*{Gaussian Expansions of Uehling and Self-Energy Operators for Two-Component Calculations}

\section{Purpose of the option}

If the matrix of the Uehling potential between ordinary Gaussian functions is averaged over an exact two-component (X2C) wavefunction, the $1s$ vacuum-polarization shift of Hg$^{79+}$ comes out 24.2 eV more negative than the four-component (4c) value of $-44.7$ eV, an error of $+54\%$ of that value. The magnetic part of the self-energy vanishes altogether. The X2C energies are exact; the fault is that operator and wavefunction belong to different pictures. The option therefore has two settings: how the matrices are evaluated (Gaussian sum or radial quadrature) and how they are carried to two components (\texttt{x2c}, \texttt{free}, \texttt{pauli}, \texttt{bare}). The picture-change error is $\delta=\langle W\rangle_{\rm approx}/\langle W\rangle_{4c}-1$.

Hartree units are used, $c=1/\alpha$, $z=Z\alpha$. Everything refers to one electron and first-order shifts, written $\Delta E=(\alpha/\pi)z^4c^2F/n^3$. The nucleus is a normalized Gaussian of exponent $\xi$, so $V(Q)=-4\pi Z e^{-Q^2/4\xi}/Q^2$.

\section{Operators}

The inputs are the one-loop form factors, with $k=Q/c$,
\begin{align}
\Pi&=\frac{2\alpha}{\pi}\int_0^1\!dx\,x(1-x)\ln[1+x(1-x)k^2],\\
F_2&=\frac{\alpha}{2\pi}\int_0^1\!\frac{dx}{1+x(1-x)k^2}.
\end{align}
The operators are $V_U(Q)=\Pi V$ (Uehling, even), $W_E=Ae^{-cr}$ (local self-energy model, even; $\delta$ does not depend on $A$) and $W_M=-(i/2c)\beta\boldsymbol\alpha\cdot\nabla\Phi$ with $\Phi(Q)=F_2V$ (magnetic, odd); the sign of $W_M$ is confirmed in Sec.~\ref{sec:odd}.

Put $x=(1+v)/2$, so $x(1-x)=(1-v^2)/4$ and, the integrands being even in $v$, $\int_0^1dx\to\int_0^1dv$. In $\Pi$ integrate by parts with $v-v^3/3$; the boundary term vanishes at $v=0$ and, through the logarithm, at $v=1$:
\begin{equation}
\Pi=\frac{\alpha}{2\pi}\int_0^1\!dv\,v^2\Big(1-\frac{v^2}{3}\Big)\frac{k^2/2}{1+(1-v^2)k^2/4}.
\end{equation}
With $v=\tanh\theta$, $dv=\operatorname{sech}^2\theta\,d\theta$, $1-v^2/3=\frac23(1+\frac12\operatorname{sech}^2\theta)$ and $\mu=2c\cosh\theta$,
\begin{equation}
\Pi=\frac{2\alpha}{3\pi}\int_0^\infty\!d\theta\,\frac{g\,Q^2}{Q^2+\mu^2},\qquad
F_2=\frac{\alpha}{2\pi}\int_0^\infty\!d\theta\,\frac{\operatorname{sech}^2\theta\;\mu^2}{Q^2+\mu^2},
\end{equation}
where $g=\tanh^2\theta\,(1+\frac12\operatorname{sech}^2\theta)$. Since $4\pi/(Q^2+\mu^2)$ is the transform of $e^{-\mu r}/r$ and $\mu^2/[Q^2(Q^2+\mu^2)]=1/Q^2-1/(Q^2+\mu^2)$,
\begin{equation}
V_U=-\frac{2\alpha Z}{3\pi}\int\!d\theta\,gY_\mu,\qquad
\Phi=-\frac{\alpha Z}{2\pi}\int\!d\theta\operatorname{sech}^2\theta\,(Y_0-Y_\mu),
\label{eq:spec}
\end{equation}
with $Y_\mu$ the Yukawa function folded with the nuclear density. The moments $G_n=\int g\operatorname{sech}^n\theta\,d\theta=I_n+\frac12I_{n+2}$, $I_n=\int_0^1v^2(1-v^2)^{n/2-1}dv$, are needed later. From $I_1,\dots,I_6=\frac\pi4,\frac13,\frac\pi{16},\frac2{15},\frac\pi{32},\frac8{105}$ follow $G_1=\frac{9\pi}{32}$, $G_2=\frac25$, $G_3=\frac{5\pi}{64}$, $G_4=\frac6{35}$.

\section{Gaussian sum}

No least-squares fit is needed. Let $I(\mu)=\int_0^\infty ds\,e^{-s^2r^2-\mu^2/4s^2}$. The substitution $s\to\mu/2rs$ in $dI/d\mu$ gives $dI/d\mu=-rI$, and $I(0)=\sqrt\pi/2r$, so $e^{-\mu r}/r=(2/\sqrt\pi)I(\mu)$. Folding multiplies the transform $(\pi/s^2)^{3/2}e^{-Q^2/4s^2}$ by $e^{-Q^2/4\xi}$, which turns $e^{-s^2r^2}$ into $\phi\,e^{-\eta r^2}$ with $\eta=s^2\xi/(\xi+s^2)$ and $\phi=(\eta/s^2)^{3/2}$. With $a_s=c^2/s^2$ one has $\mu^2/4s^2=a_s\cosh^2\theta$. Define $J_j=\int d\theta\operatorname{sech}^{2j}\theta\,e^{-a_s\cosh^2\theta}$. Using $\cosh^2\theta=(1+\cosh2\theta)/2$ and $K_\nu(y)=\int_0^\infty e^{-y\cosh\varphi}\cosh\nu\varphi\,d\varphi$ at $y=a_s/2$,
\begin{equation}
J_0=\tfrac12e^{-y}K_0,\qquad
J_1=2a_s\!\int\!\sinh^2\theta\,e^{-a_s\cosh^2\theta}d\theta=y\,e^{-y}(K_1-K_0),
\end{equation}
where $J_1$ was integrated by parts with $\tanh\theta$. For $J_2$ the antiderivative is $\tanh\theta-\frac13\tanh^3\theta$, and $\sinh^4/\cosh^2=\sinh^2-1+\operatorname{sech}^2$ gives $J_2=\frac23J_1+\frac23a_s(J_0-J_1)$. As $g=1-\frac12\operatorname{sech}^2-\frac12\operatorname{sech}^4$,
\begin{equation}
w_U=J_0-\tfrac12J_1-\tfrac12J_2=\Big(1-\frac{a_s}3\Big)J_0-\Big(\frac56-\frac{a_s}3\Big)J_1,\qquad w_M=1-J_1 .
\end{equation}
Applying $-\partial_\mu$ at $\mu=c$ to the Yukawa identity gives $w_E=(c/2s^2)e^{-a_s/4}$, used without folding. On the grid $s_i=c\,e^{x_0+ih}$, with $q_i=2hs_i/\sqrt\pi$,
\begin{equation}
V_U\approx-\frac{2\alpha Z}{3\pi}\sum_iq_iw_U\phi\,e^{-\eta r^2},\qquad
\Phi'\approx\frac{\alpha Z}{\pi}\,r\sum_iq_iw_M\phi\,\eta\,e^{-\eta r^2}.
\end{equation}
By Poisson summation the trapezoid error is the Fourier transform of the integrand in $x=\ln(s/c)$ at $2\pi/h$. The factor $\exp(-e^{-2x}\cosh^2\theta)$ stays bounded for $|\operatorname{Im}x|<\pi/4$; shifting the contour to that line gives an error $\sim e^{-(2\pi/h)(\pi/4)}=e^{-\pi^2/2h}$ times a prefactor that varies more slowly with $h$.

\section{Matrix elements}

The spinor is $(P\Omega_\kappa,\,iQ\Omega_{-\kappa})/r$ with $\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_\kappa=-\Omega_{-\kappa}$, so that $\boldsymbol\sigma\cdot\mathbf p\,(P\Omega_\kappa/r)=i(P'+\kappa P/r)\Omega_{-\kappa}/r$. Restricted kinetic balance pairs $P_\mu=Nr^{l+1}e^{-\zeta r^2}$ with
\begin{equation}
Q_\mu=\frac{P_\mu'+\kappa P_\mu/r}{2c}=\frac{N}{2c}\big[(l+1+\kappa)r^l-2\zeta r^{l+2}\big]e^{-\zeta r^2}.
\end{equation}
An even operator has $W^{LL}_{\mu\nu}=\int P_\mu WP_\nu dr$ and $W^{SS}_{\mu\nu}=\int Q_\mu WQ_\nu dr$. In $W_M$, $\beta\boldsymbol\alpha$ has $+\boldsymbol\sigma$ in the upper right block, so
\begin{equation}
W^{LS}_{\mu\nu}=-\frac{i}{2c}\int P_\mu\Phi'\,(-1)(iQ_\nu)\,dr=-\frac1{2c}\int P_\mu\Phi'Q_\nu\,dr ,
\end{equation}
and $W^{LL}=W^{SS}=0$. Each Gaussian term needs only $\int_0^\infty r^ne^{-pr^2}dr=\frac12\Gamma(\frac{n+1}2)p^{-(n+1)/2}$ with $p=\zeta_\mu+\zeta_\nu+\eta$.

The quadrature road evaluates Eq.~\eqref{eq:spec} pointwise. With $b=\mu/2\sqrt\xi$, $y=\sqrt\xi r$ and $A_\pm=e^{b^2\pm\mu r}\operatorname{erfc}(b\pm y)$, the folded function is $Y_\mu=(A_--A_+)/2r$. To verify it, note $A_\pm'=\pm\mu A_\pm\mp\Gamma_0$ with $\Gamma_0=2\sqrt{\xi/\pi}\,e^{-y^2}$. Then $(rY)'=-\frac\mu2(A_-+A_+)+\Gamma_0$ and $(rY)''=\mu^2rY-2\xi r\Gamma_0$, which is $(\nabla^2-\mu^2)Y=-4\pi(\xi/\pi)^{3/2}e^{-y^2}$; $rY$ vanishes at $r=0$ and $Y$ at infinity. For $b\pm y>0$ the overflow-free form is $A_\pm=e^{-y^2}\operatorname{erfcx}(b\pm y)$. Trapezoid rules in $\theta$ (even integrand) and in $\ln r$ complete the road.

For Hg, both roads reproduce $V_U$ and $\Phi'$ as obtained by Fourier transformation of $\Pi V$ and $F_2V$ at three radii to $1.3\times10^{-11}$ relative, and their matrices (240 terms at $h=0.15$, 215 radii) agree to $2.5\times10^{-11}$ of the geometric mean of the row and column maxima.

\section{The four pictures}

Work in orthonormal large and small bases. All positive-energy solutions obey $S=XL$, with $X=C^S(C^L)^{-1}$ from their coefficient blocks. The norm is $L^\dagger(1+X^\dagger X)L$, so $\psi_2=R^{-1}L$ with $R=(1+X^\dagger X)^{-1/2}$ is normalized. Inserting $L=R\psi_2$ and $S=XR\psi_2$ in the 4c average gives
\begin{equation}
W_{2c}=R\,(W^{LL}+W^{LS}X+X^\dagger W^{SL}+X^\dagger W^{SS}X)\,R ,
\label{eq:w2c}
\end{equation}
with $\delta=0$ identically (\texttt{x2c}). The other settings keep $\psi_2$ and change the operator: \texttt{bare} uses $W^{LL}$; \texttt{free} uses $X_0,R_0$ from $V=0$; \texttt{pauli} uses $X=\boldsymbol\sigma\cdot\mathbf p/2c$, $R=1$, for $W_M$ only. A further unitary rotation of $\psi_2$ would change their $\delta$; all values here belong to the positive square root $R$. The pyscf spin-free X2C $1s$ vector is tested to give the same bare Uehling average.

\section{Size of the error}

\subsection{Smooth even operators}
To order $c^{-2}$, $X=\boldsymbol\sigma\cdot\mathbf p/2c$ and $R=1-p^2/8c^2$. The Pauli identity gives $\boldsymbol\sigma\cdot\mathbf p\,W\boldsymbol\sigma\cdot\mathbf p=\mathbf p\cdot W\mathbf p+\boldsymbol\sigma\cdot(\nabla W\times\mathbf p)$, and $\{p^2,W\}-2\mathbf p\cdot W\mathbf p=\sum_j[p_j,[p_j,W]]=-\nabla^2W$. The $\{p^2,W\}/8c^2$ terms from $X^\dagger WX$ and from $RWR$ cancel, and $\boldsymbol\sigma\cdot\mathbf L=-(\kappa+1)$, so
\begin{equation}
W_{2c}-W=\frac{\nabla^2W}{8c^2}-\frac{(\kappa+1)W'}{4c^2r}.
\label{eq:darwin}
\end{equation}
For $W=e^{-16r^2}$ at $Z=4$, $\kappa=-1$, the 4c-minus-bare difference is $-8.96\times10^{-5}$ against $-8.99\times10^{-5}$ from Eq.~\eqref{eq:darwin}; $\kappa=1,-2$ are tested too. The expansion needs $p\ll c$, which fails for $s$ states when the operator has range $1/c$; the next subsection shows that, to first order in $z$, the Darwin coefficient is then still a fair approximation for $W_E$ but far off for $V_U$.

\subsection{Short-range even operators, $s$ states}
Take a point nucleus, first order in $z$ and all orders in $k=p/c$. With the rest energy removed, $c\boldsymbol\sigma\cdot\mathbf p\,S=(\epsilon-V)L$ and $c\boldsymbol\sigma\cdot\mathbf p\,L=(\epsilon-V+2c^2)S$. For $p\gg Z$, $\epsilon$ and $VS$ are of second order, and $(VL)(\mathbf p)=-4\pi Z\psi_0/p^2$ with $\psi_0=L(r{=}0)$. Hence the tails are $S_t=\frac12\boldsymbol\sigma\cdot\mathbf k\,L_t$ and, from $\frac12p^2L_t=4\pi Z\psi_0/p^2$, $L_t=8\pi Z\psi_0/p^4$, the transform of the cusp $-Zr\psi_0$.

Let $E=\sqrt{1+k^2}$. The free solution has $X_0=\boldsymbol\sigma\cdot\mathbf k/(E+1)$ and $1+X_0^2=1+\frac{E-1}{E+1}=\frac{2E}{E+1}\equiv m^2$. Write $X=X_0+X_1$. The relation $S_t=X_0L_t+X_1(\mathbf p,0)\psi_0$ fixes
\begin{equation}
X_1(\mathbf p,0)\psi_0=\boldsymbol\sigma\cdot\mathbf k\Big[\frac12-\frac1{E+1}\Big]L_t=\boldsymbol\sigma\cdot\mathbf k\,\frac{E-1}{2(E+1)}L_t .
\end{equation}
The first-order part of $M=1+X^\dagger X$ is $M_1(\mathbf p,0)=X_0(\mathbf p)X_1(\mathbf p,0)$, because the other term carries $X_0(0)=0$. For $N=M^{1/2}$, $N_0N_1+N_1N_0=M_1$ gives $N_1(\mathbf p,0)=M_1/(m+1)$. With $k^2=(E-1)(E+1)$ and $m^2-1=(E-1)/(E+1)$, the tail of $\psi_2=NL$ is $fL_t$,
\begin{align}
f&=m+\frac{(E-1)^2}{2(E+1)(m+1)}=m+\tfrac12(E-1)(m-1),\\
f-1&=\tfrac12(m-1)(E+1)=\frac{k^2}{2(E+1)(m+1)},
\end{align}
the last step using $m-1=k^2/[(E+1)^2(m+1)]$. On the scale $1/c$ the wavefunction is the constant $\psi_0$ plus its tail, so $\langle W\rangle=\psi_0^2\tilde W(0)+2\psi_0\int\!d^3p\,(2\pi)^{-3}\tilde W\times\text{tail}$, and $W^{SS}$ enters at relative order $z^2$. In the difference from 4c the factor $f-1\sim k^2$ removes the small-$p$ region, where the tail form does not hold. With $\hat w=\tilde W(p)/\tilde W(0)$ and $2\cdot4\pi p^2(2\pi)^{-3}\cdot8\pi Z/p^4=8Z/\pi p^2$,
\begin{equation}
\delta_{\rm bare}=az,\qquad a=\frac8\pi\int_0^\infty\!dk\,\hat w\,\frac{f-1}{k^2}=\frac4\pi\int_0^\infty\!\frac{\hat w\,dk}{(E+1)(m+1)} .
\end{equation}
In \texttt{free} the large component is $R_0\psi_2$, with tail factor $f/m$ and $f/m-1=(E-1)(m-1)/2m$:
\begin{equation}
\delta_{\rm free}=a_0z,\qquad a_0=\frac4\pi\int_0^\infty\!\frac{\hat w\,k^2\,dk}{m(m+1)(E+1)^3}.
\end{equation}
The error is of order $z$, not $z^2$, and independent of $n$ at this order. Averaged over the Schr\"odinger function, whose tail is $L_t$, Eq.~\eqref{eq:darwin} keeps only $k=0$ in the denominator, $(E+1)(m+1)=4$, giving $a_D=\frac1\pi\int\hat w\,dk$; the denominator grows with $k$, so $a<a_D$ for $\hat w>0$. Averaged over $\psi_2$ instead, the integrand of $a_D$ gains the factor $f$, which grows as $k$.

For the exponential $\hat w=(1+k^2)^{-2}$, $a_D=\frac14$, $a=0.2228$, $a_0=0.0152$. For Uehling $\hat w=10\int d\theta\,g/(k^2+4\cosh^2\theta)$, normalized by $G_2$, so $a_D=\frac52G_1=\frac{45\pi}{64}=2.209$, while $a=0.7906$ and $a_0=0.2204$. The Uehling $\hat w$ falls only as $\ln k/k^2$ and samples large $k$. The Darwin term averaged over the Schr\"odinger function therefore overcorrects the bare error by a factor $2.209/0.7906=2.8$. Averaged over $\psi_2$ it has no finite value for a point nucleus, since $\hat wf$ falls only as $\ln k/k$; in a finite basis the result then depends on the largest exponent. Diagonalization at $Z=0.5,1,2$, with $\delta/z$ extrapolated in $1$, $z\ln z$, $z$ (an assumed form), gives $0.2228$, $0.0152$, $0.7906$, $0.2204$. At $Z=1$ the bare Uehling $\delta$ is $5.774\times10^{-3}$ for $1s$ and $5.784\times10^{-3}$ for $2s$.

The 4c value has a limit of its own. With $P^2=4Z^3r^2(1-2Zr)$, $\int re^{-\mu r}(1-2Zr)dr=\mu^{-2}-4Z\mu^{-3}$ gives $F_U=-\frac83[\frac14G_2-\frac12zG_3]=-\frac4{15}+\frac{5\pi}{48}z$, which is $-0.26428$ at $Z=1$ against the computed $-0.26438$.

\subsection{$p$ states}
As $z\to0$, $\psi_2\to L$, and within the range of $W$ one has $P=Nr^2$, $Q=(2+\kappa)Nr/2c$. For $p_{1/2}$ ($\kappa=1$) both densities are of the same order at $r\sim1/c$. With $M_j=\int Wr^jdr$,
\begin{equation}
\delta_{\rm bare}\to\frac{M_4}{M_4+9M_2/4c^2}-1 .
\end{equation}
The exponential has $M_4=24/c^5$, $M_2=2/c^3$, so $\delta=24/28.5-1=-\frac3{19}$. Uehling has $M_4\propto6G_4/16c^4=9/140c^4$ and $9M_2/4c^2\propto9G_2/16c^4=9/40c^4$, so $\delta=\frac29-1=-\frac79$. Linear extrapolation from $Z=1,2$ gives $-0.15790$ and $-0.77778$. This error survives for light atoms, though the shift it affects is of relative order $z^2$. For $p_{3/2}$, $2+\kappa=0$ and the limit is zero.

\subsection{The odd operator}\label{sec:odd}
In \texttt{bare}, $\delta=-100\%$. In \texttt{pauli}, with $\mathbf A=\nabla\Phi$ curl-free and $W^{LS}=-W^{SL}=-(i/2c)\boldsymbol\sigma\cdot\mathbf A$,
\begin{equation}
W_{2c}=-\frac{i}{4c^2}[\boldsymbol\sigma\cdot\mathbf A,\boldsymbol\sigma\cdot\mathbf p]
=\frac{\nabla^2\Phi+2\boldsymbol\sigma\cdot(\nabla\Phi\times\mathbf p)}{4c^2},
\end{equation}
because the commutator equals $i\nabla\cdot\mathbf A+2i\boldsymbol\sigma\cdot(\mathbf A\times\mathbf p)$. This is twice Eq.~\eqref{eq:darwin} with $W=\Phi$. At small $Q$ it scales the spin--orbit term of $V$ by $1+2F_2(0)=g_e-1$, as an anomalous moment must, which confirms the sign. To first order in $z$ the small component is $S=\boldsymbol\sigma\cdot\mathbf p\,L/2c$ (the tail relation $S_t=\frac12\boldsymbol\sigma\cdot\mathbf k\,L_t$ above), so averaging this operator over $L$ gives the 4c value through relative order $z$ (the next factor in $S$, $1+V/2c^2$, changes the $s$ average, which comes mostly from $r\sim1/Z$, only at relative order $z^2\ln z$); the \texttt{pauli} setting averages it over $\psi_2$, whose tail carries the factor $f$, and so differs at order $z$ for $s$ states (at $Z=1$, $+0.5\%$ for $1s$, against only $+0.005\%$ for $2p_{1/2}$ and $+0.003\%$ for $2p_{3/2}$). The values of $F$ below are averages over $L$. For $1s$ and a point nucleus, $\nabla^2\Phi=(\alpha Z/2\pi)\int d\theta\operatorname{sech}^2\theta\,\mu^2e^{-\mu r}/r$; the same radial integral and $\int\operatorname{sech}^3\theta\,d\theta=\pi/4$ give $F=\frac12(1-\frac\pi2z)$. For $2p$, $\Phi'=\alpha Z/2\pi r^2$ and $\langle r^{-3}\rangle=Z^3/24$ give $F=-(\kappa+1)/12$. At $Z=1$ the 4c values are $0.49436$, $-0.16668$, $0.083335$ against $0.49427$, $-\frac16$, $\frac1{12}$.

\section{Example: Hg$^{79+}$}

The level is the Dirac equation with $Z=80$, $z=0.583788$, a rounded rms radius of 5.5 fm ($\xi=3/2r_{\rm rms}^2=1.38857\times10^8$) and 31 exponents $8\cdot2^j$. The unit of $F$ for $n=1$ is $cz^4/\pi=137.036\times0.11615/\pi=5.0665$, and $A=25.715$ normalizes $W_E$ to $F(1s)=1$. One $A$ serves all $\kappa$, so the $W_E$ shifts are not physical self-energies; only their $\delta$ carry meaning.

\begin{center}
\begin{tabular}{llrrrr}
 & & $1s$ & $2s$ & $2p_{1/2}$ & $2p_{3/2}$\\
$V_U$ & 4c (eV) & $-44.73$ & $-7.198$ & $-0.881$ & $-0.055$\\
 & bare (\%) & $+54.1$ & $+59.0$ & $-67.8$ & $+18.5$\\
 & free (\%) & $+17.0$ & $+17.5$ & $+15.0$ & $+3.3$\\
$W_E$ & bare (\%) & $+10.1$ & $+11.1$ & $-14.3$ & $+6.1$\\
 & free (\%) & $+1.7$ & $+1.8$ & $+1.4$ & $+0.5$\\
$W_M$ & 4c (eV) & $43.64$ & $6.153$ & $-4.469$ & $1.544$\\
 & free (\%) & $-13.9$ & $-11.4$ & $+4.1$ & $-5.0$\\
 & pauli (\%) & $+123$ & $+157$ & $+30$ & $+17$
\end{tabular}
\end{center}

For the $1s$ Uehling shift, $-2.5327/(-1.6439)-1=+0.541$, and the difference $-2.5327+1.6439=-0.8888$ is $-24.2$ eV; \texttt{free} leaves $0.1704\times(-44.73)=-7.6$ eV. The leading-order point-nucleus estimate $az$ is $0.46$ for Uehling and $0.13$ for $W_E$, against $0.54$ and $0.10$: it gives sign and size at this $Z$, and deviates in opposite directions for the two operators. The $p_{1/2}$ errors, $-0.68$ and $-0.14$, lie near the limits $-0.78$ and $-0.16$. The \texttt{free} errors of $W_M$ and the $p_{3/2}$ errors are computed, not derived. A basis of ratio 1.8 with 36 exponents changes the averages by at most $1.1\times10^{-6}$ relative. The last digit of the eV values depends on the nuclear model: $r_{\rm rms}=5.465$ fm moves the $1s$ Uehling shift to $-44.74$ eV, while the $1s$ and $2s$ percentages change by less than 0.1 point with this radius or with a Fermi density. The numerical check that follows lists the values of the table.

\section{Choosing the settings}

\paragraph{Picture.} Use \texttt{x2c}: $X$ and $R$ already exist, and Eq.~\eqref{eq:w2c} costs matrix products plus the $SS$ and $LS$ blocks. It is exact for first-order shifts in the field that defined $X$; with $X$ from another field a residual remains that is not analysed here. If only \texttt{free} is available, the $s$ error of the even operators is $a_0z$ at low $Z$ and, for $2s$ in Hg, 17.5\% (Uehling) and 1.8\% ($W_E$); for $W_M$ the $1s$ error is $-0.6\%$ at $Z=1$, no smaller than that of \texttt{pauli}, and $-14\%$ in Hg. The $1s$ error of \texttt{pauli} is of order $z$: it is $+0.5\%$ at $Z=1$, grows with $Z$, and reaches $+123\%$ in Hg, so this setting serves only the lightest atoms. For $s$ states the Darwin form should not be applied to $V_U$, and in a heavy ion it fails more widely: adding Eq.~\eqref{eq:darwin}, averaged over $\psi_2$, to the bare value in Hg leaves $\delta=-18\%$ for $W_E$ in $1s$ (bare: $+10\%$), about $+700\%$ for $V_U$ in $2p_{1/2}$ and $-62\%$ for $V_U$ in $2p_{3/2}$.

\paragraph{Recalibration.} Because $a$ is independent of $n$ at leading order, fitting $A$ to the bare $1s$ average absorbs most of the $s$ error: $1.1111/1.1015-1=+0.87\%$ remains for $2s$ in Hg. The bare $p_{1/2}$ error has the opposite sign, so $p_{1/2}$ needs its own amplitude. For $2p_{3/2}$ in Hg the $1s$ amplitude leaves $1.0607/1.1015-1=-3.7\%$, so a separate amplitude is advisable there too.

\paragraph{Step.} The scaled errors of the Uehling $LL$ block of $s$ functions ($\kappa=-1$) are $2.4\times10^{-5}$, $9.0\times10^{-7}$, $1.3\times10^{-9}$ for $h=0.6$, $0.45$, $0.3$ (39, 52, 77 terms), against $e^{-\pi^2/2h}=2.7\times10^{-4}$, $1.7\times10^{-5}$, $7.2\times10^{-8}$. They lie 11 to 55 times below the exponential, so in this range of steps $h=\pi^2/[2\ln(1/\varepsilon)]$ meets a target $\varepsilon$ for the scaled error of this block with margin. The $LL$ block of $p$ functions has no such margin: depending on the offset $x_0$, its scaled errors reach $3.6\times10^{-4}$, $1.4\times10^{-5}$, $3.6\times10^{-8}$ at the same steps, so a somewhat smaller $h$ is needed there. The relative error of the potential at a single radius can be orders of magnitude larger, above all beyond $r\sim1/c$, where the potential itself decays exponentially.

\paragraph{Range.} For $V_U$ the terms die as $e^{-c^2/s^2}$ below $s\sim c$ and as $(\xi/s^2)\ln(s/c)$ above $\sqrt\xi$. For $W_M$, $w_M\to1$ at small $s$ and the terms scale as $s^3$, so $s_{\min}^2\ll\zeta_{\min}$ is required. $W_E$ is unfolded and needs $s_{\max}^2\gg\zeta_{\max}$. Cap $a_s$ where $e^{-a_s}$ underflows.

\paragraph{Road and basis.} The Gaussian sum reduces every element to overlap integrals of three Gaussians and so extends to basis functions on other centres; radial quadrature is one-centre and serves as reference and for tabulated potentials. The integrands for $a$ and $a_0$ extend to $p\sim c$ and, for Uehling, well beyond, so the basis must reach past $\zeta\sim c^2$ (only uncontracted bases were used here); for a heavy ion this is far from enough, since in Hg a basis ending at $14c^2$ gives a $1s$ Uehling shift 10\% too small and one ending at $220c^2$ still 0.9\% too small. The basis used for Hg passes $\xi$, ending at $8.6\times10^9$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
c = 137.035999 au, Z = 80, z = 0.583788, rms = 5.5 fm, xi = 1.38857e+08 bohr^-2
basis: 31 exponents 8.0 .. 8.590e+09 bohr^-2, ratio 2
r = 4.2431e-05 bohr: V_U = -4.979190e+03 Eh, -Phi'/2c = -1.878266e+01 Eh
r = 1.4595e-03 bohr: V_U = -5.245187e+01 Eh, -Phi'/2c = -2.005180e+01 Eh
r = 1.0946e-02 bohr: V_U = -1.003926e-01 Eh, -Phi'/2c = -2.488503e+00 Eh
max rel. deviation of both roads from Fourier definition = 1.3e-11
Gaussian sum (240 terms, h=0.15) vs quadrature (215 radii): 2.5e-11
Uehling LL, h = 0.6: 39 terms, error 2.4e-05, exp(-pi^2/2h) = 2.7e-04
Uehling LL, h = 0.45: 52 terms, error 9.0e-07, exp(-pi^2/2h) = 1.7e-05
Uehling LL, h = 0.3: 77 terms, error 1.3e-09, exp(-pi^2/2h) = 7.2e-08
pyscf X2C 1s: E = -3530.17960 Eh, bare Uehling = -2.532696 Eh
unit of F (n=1) = 5.066477 Eh, amplitude A for F(1s)=1: 25.71511 Eh
1s: E = -3530.17960 Eh
  U: 4c -1.64390e+00 Eh (-44.7329 eV) delta bare +54.07% free +17.04%
  E: 4c +5.06648e+00 Eh (+137.8659 eV) delta bare +10.15% free +1.66%
  M: 4c +1.60368e+00 Eh (+43.6382 eV) delta bare -100.00% free -13.94% Pauli +122.57%
2s: E = -904.50400 Eh
  U: 4c -2.64514e-01 Eh (-7.1978 eV) delta bare +59.04% free +17.53%
  E: 4c +6.15658e-01 Eh (+16.7529 eV) delta bare +11.11% free +1.79%
  M: 4c +2.26109e-01 Eh (+6.1528 eV) delta bare -100.00% free -11.39% Pauli +157.39%
2p1/2: E = -904.82070 Eh
  U: 4c -3.23899e-02 Eh (-0.8814 eV) delta bare -67.76% free +15.01%
  E: 4c +4.53310e-01 Eh (+12.3352 eV) delta bare -14.26% free +1.42%
  M: 4c -1.64249e-01 Eh (-4.4695 eV) delta bare -100.00% free +4.14% Pauli +30.38%
2p3/2: E = -817.80743 Eh
  U: 4c -2.02682e-03 Eh (-0.0552 eV) delta bare +18.46% free +3.30%
  E: 4c +2.08202e-01 Eh (+5.6655 eV) delta bare +6.07% free +0.45%
  M: 4c +5.67544e-02 Eh (+1.5444 eV) delta bare -100.00% free -5.03% Pauli +16.77%
max rel. change with basis ratio 1.8 (36 exponents) = 1.1e-06
1s Uehling PCE: bare -24.185 eV, free -7.622 eV
E model, A recalibrated on bare 2c 1s: 2s residual +0.87%
Z=4, W=exp(-16r^2), kappa=-1: 4c-bare -8.96238e-05, Darwin+SO -8.98683e-05
Z=4, W=exp(-16r^2), kappa=1: 4c-bare +6.91298e-06, Darwin+SO +6.91808e-06
Z=4, W=exp(-16r^2), kappa=-2: 4c-bare -1.88576e-06, Darwin+SO -1.88940e-06
Z=1 F_U(1s) = -0.264381, expansion -0.264279
Z=1 F_mag(kappa=-1) = 0.494360, expansion 0.494269, Pauli delta +0.517%
Z=1 F_mag(kappa=1) = -0.166677, expansion -0.166667, Pauli delta +0.005%
Z=1 F_mag(kappa=-2) = 0.083335, expansion 0.083333, Pauli delta +0.003%
U 1s bare delta/z at Z=0.5,1,2: 0.79090 0.79125 0.79197 -> 0.79058
U 1s free delta/z at Z=0.5,1,2: 0.22048 0.22058 0.22081 -> 0.22039
U: a = 0.79056, a0 = 0.22037, a_Darwin = 2.20892, a*z(Hg) = 0.4615
U Z=1 bare delta: 1s 5.7740e-03, 2s 5.7840e-03
U 2p1/2 bare delta Z=1,2: -0.77661 -0.77544 -> -0.77778, limit -0.77778
E 1s bare delta/z at Z=0.5,1,2: 0.22245 0.22209 0.22137 -> 0.22282
E 1s free delta/z at Z=0.5,1,2: 0.01527 0.01535 0.01554 -> 0.01518
E: a = 0.22280, a0 = 0.01517, a_Darwin = 0.25000, a*z(Hg) = 0.1301
E Z=1 bare delta: 1s 1.6206e-03, 2s 1.6306e-03
E 2p1/2 bare delta Z=1,2: -0.15784 -0.15779 -> -0.15790, limit -0.15789
\end{verbatim}
